Position operator in the crystal momentum representation

1. Statement

An electron state in a crystal is described by Bloch amplitudes a_n(k), one for each band n. Under the premises of section 2, multiplication of the wave function by r acts on these amplitudes as

(r a)_n = i ∇a_n + Σ_n' X_nn' a_n',   X_nn'(k) = i ⟨u_nk|∇u_n'k⟩.   (1)

Here ∇ is the gradient with respect to k, and u_nk is the cell-periodic part of the Bloch function. As a matrix in the band index, r_nn' = i δ_nn' ∇ + X_nn'.

For two bands with E_n(k) ≠ E_n'(k), the interband part follows from the velocity matrix element v_nn':

X_nn' = −iħ v_nn' / (E_n − E_n').   (2)

Under a change of phase u_nk → exp(iφ_n(k)) u_nk, the diagonal part shifts according to

X_nn → X_nn − ∇φ_n,   (3)

and the interband part acquires the factor exp(−i(φ_n − φ_n')).

2. Premises and conventions

The crystal has d periodic dimensions and a primitive cell of volume Ω. The Hamiltonian is H₀ = p²/(2m) + V(r), with V real, bounded and lattice-periodic. The Bloch functions are ψ_nk = exp(ik·r) u_nk. Since p exp(ik·r) u = exp(ik·r)(p + ħk) u, the periodic parts obey

H_k u_nk = E_n(k) u_nk,   H_k = (p + ħk)²/(2m) + V(r).   (4)

The scalar product ⟨f|g⟩ is the integral of f* g over one cell. At each k the functions u_nk form a complete orthonormal set of cell-periodic functions: ⟨u_nk|u_n'k⟩ = δ_nn'.

The state is a packet

Ψ(r) = C ∫ d^dk Σ_n a_n(k) exp(ik·r) u_nk(r),   C = [Ω/(2π)^d]^(1/2).   (5)

Three conditions are placed on it.

(a) The amplitudes differ from zero in a finite set B of bands.

(b) They are continuously differentiable, and they vanish outside a region D and near its boundary. D lies inside one primitive cell of the reciprocal lattice.

(c) For each band in B, the phases are chosen so that u_nk is continuously differentiable in D, and ∇u_nk lies in the domain of H_k.

Relation (3) and the accompanying rule for the interband part are stated for bands that satisfy (c), with differentiable φ_n. The velocity matrix element is

v_nn'(k) = ⟨u_nk|(p + ħk)/m|u_n'k⟩ = (1/ħ) ⟨u_nk|(∇H_k)|u_n'k⟩.   (6)

The second form follows by differentiating H_k in (4) with respect to k.

3. Proof of the operator form (1)

Step 1: scalar products. Consider two states of the form

Φ = C ∫ d^dk exp(ik·r) h_k(r),   Ψ = C ∫ d^dk exp(ik·r) g_k(r),

where h_k and g_k are cell-periodic in r and vanish for k outside D. Split the integral over space into integrals over cells, displaced by lattice vectors R. The periodic functions are the same in every cell, so the displacement contributes the factor exp(i(k' − k)·R). For k and k' in one primitive reciprocal cell,

Σ_R exp(i(k' − k)·R) = [(2π)^d/Ω] δ(k' − k).

The prefactor C² cancels the factor in front of the delta function, and therefore

⟨Φ|Ψ⟩ = ∫ d^dk ⟨h_k|g_k⟩.   (7)

For the packet (5), g_k = Σ_n a_n u_nk. Orthonormality then gives ⟨Ψ|Ψ⟩ = ∫ d^dk Σ_n |a_n|². Equation (7) also shows that a state of this form determines its g_k up to a set of k of measure zero: if the state vanishes, so does ∫ d^dk ⟨g_k|g_k⟩. The amplitudes can thus be read off as a_n = ⟨u_nk|g_k⟩.

Step 2: multiplication by r. The plane wave satisfies r exp(ik·r) = −i ∇exp(ik·r). Inserting this into (5) gives

rΨ = −iC ∫ d^dk [∇exp(ik·r)] Σ_n' a_n' u_n'k.

Integrate by parts in k. The boundary term is zero because the amplitudes vanish near the boundary of D, and the sign changes:

rΨ = C ∫ d^dk exp(ik·r) g_k,   g_k = i Σ_n' ∇(a_n' u_n'k).   (8)

The function g_k is again cell-periodic in r, so rΨ has the form treated in step 1.

Step 3: projection on the bands. The product rule gives

g_k = Σ_n' [(i∇a_n') u_n'k + a_n' i∇u_n'k].

The new amplitude in band n is ⟨u_nk|g_k⟩. The first term contributes i∇a_n by orthonormality. The second contributes Σ_n' i⟨u_nk|∇u_n'k⟩ a_n', which is Σ_n' X_nn' a_n'. Their sum is (1).

The index n in (1) runs over all bands, including those outside B. For a band outside B, a_n = 0 and the gradient term is absent, but X_nn' can still transfer amplitude into it.

Step 4: Hermiticity of X. Let n and n' both belong to B. Differentiating ⟨u_nk|u_n'k⟩ = δ_nn' gives

⟨∇u_nk|u_n'k⟩ + ⟨u_nk|∇u_n'k⟩ = 0.

The first term is the complex conjugate of ⟨u_n'k|∇u_nk⟩. Multiplication by i yields X_nn' = (X_n'n)*. In particular, X_nn is real.

4. Proof of the interband formula (2)

Differentiate the eigenvalue equation H_k u_n'k = E_n' u_n'k with respect to k:

(∇H_k) u_n'k + H_k ∇u_n'k = (∇E_n') u_n'k + E_n' ∇u_n'k.

Take the scalar product with u_nk. Since H_k is Hermitian, ⟨u_nk|H_k ∇u_n'k⟩ = E_n ⟨u_nk|∇u_n'k⟩. With (6), this leaves

ħ v_nn' = δ_nn' ∇E_n + (E_n' − E_n) ⟨u_nk|∇u_n'k⟩.   (9)

For n = n', (9) gives v_nn = ∇E_n/ħ. For n ≠ n' and E_n ≠ E_n', it gives ⟨u_nk|∇u_n'k⟩ = ħ v_nn'/(E_n' − E_n). Multiplying by i and reversing the sign of the denominator gives (2).

The sign can be checked with the operator relation v = (i/ħ)[H₀, r]. In the Bloch representation H₀ multiplies a_n by E_n, so that

(i/ħ)([H₀, r] a)_n = (i/ħ)[E_n (r a)_n − (r E a)_n]
= (∇E_n/ħ) a_n + (i/ħ) Σ_n' (E_n − E_n') X_nn' a_n'.   (10)

The derivatives of a_n have cancelled. Inserting (2) turns each interband coefficient into (i/ħ)(−iħ) v_nn' = v_nn', as required.

5. Proof of the phase rule (3)

Write u'_nk = exp(iφ_n) u_nk. The product rule gives

X'_nn' = i exp(−iφ_n) ⟨u_nk|∇(exp(iφ_n') u_n'k)⟩
= exp(−i(φ_n − φ_n')) [X_nn' − δ_nn' ∇φ_n].   (11)

For n = n' the exponential equals 1, and (3) follows. For n ≠ n' the gradient term is absent, which leaves the phase factor stated in section 1. The magnitude of each component of an interband X_nn' is therefore independent of the phase choice.

The state Ψ remains the same if a'_n = exp(−iφ_n) a_n. The gradient term then becomes

i∇a'_n = exp(−iφ_n) (i∇a_n + (∇φ_n) a_n).

The added ∇φ_n cancels the shift of X_nn. Hence i∇a_n + X_nn a_n acquires the same phase factor as a_n. The two terms separately depend on the phase convention, while their sum transforms as an amplitude.

6. Consequence for a uniform field

Let e > 0 be the elementary charge. An electron of charge −e in a uniform electric field F has the potential energy U(r) = eF·r. At any time when the packet satisfies the premises, the Schrödinger equation and (1) give

iħ ∂a_n/∂t = E_n a_n + eF·(i∇ + X_nn) a_n + eF·Σ_(n'≠n) X_nn' a_n'.   (12)

Deleting the last sum defines the one-band equation for this potential. To write it in real space, introduce the envelope

f(r) = (2π)^(−d/2) ∫ d^dk exp(ik·r) a_n(k).

Integration by parts, as in step 2, shows that i∇a_n corresponds to r f. A function of k multiplying a_n corresponds to the same function of −i∇_r acting on f. The one-band equation becomes

iħ ∂f/∂t = [E_n(−i∇_r) + eF·r + eF·X_nn(−i∇_r)] f.   (13)

The envelope equation thus contains the diagonal element X_nn besides the band energy and the potential. The deleted terms are governed by the interband elements (2).

7. Graphene π bands near a Dirac point

The model keeps two orthonormal cell-periodic functions w₁ and w₂, taken at one Dirac point K and independent of k. For the sheet, r and k are in-plane vectors, and the cell integral includes the perpendicular coordinate. From here on, k is measured from K. The periodic parts are u_sk = c_s1 w₁ + c_s2 w₂, with s = + or −, and the model Hamiltonian is the matrix

H_k = ħv_F (k_x σ_x + k_y σ_y),   (14)

where v_F > 0 is a model speed and σ_x, σ_y are Pauli matrices.

Because w₁ and w₂ are orthonormal and do not depend on k, ⟨u_sk|∇u_s'k⟩ = c_s†∇c_s'. The steps of section 3 apply with the two spinors as the complete set, and the factor exp(iK·r) is unaffected by ∇. Section 4 applies with the velocity matrix ∇H_k/ħ, because its derivation uses the eigenvalue equation and Hermiticity. The packet is taken to vanish near k = 0, where the two energies coincide.

Let κ = |k| and let θ be the polar angle of k. The eigenvalues are E_± = ±ħv_F κ, and a choice of eigenvectors is

c_± = (1, ±exp(iθ))/√2.   (15)

To verify this, note that the matrix in (14) has off-diagonal entries ħv_F κ exp(−iθ) in the upper right and ħv_F κ exp(iθ) in the lower left. Acting on c_±, it returns ±ħv_F κ c_±.

The gradient acts on the second component: ∇c_± = (0, ±i exp(iθ) ∇θ)/√2. Taking the scalar products gives

X_++ = X_−− = −∇θ/2,   X_+− = X_−+ = +∇θ/2,   (16)

with ∇θ = (−k_y, k_x)/κ². The magnitude of ∇θ is 1/κ, so

|X_+−| = 1/(2κ).   (17)

Formula (2) gives the same result. The x component of the velocity element is v_F c_+†σ_x c_− = −i v_F sin θ, and the energy difference is 2ħv_F κ. Hence X_+−,x = −iħ(−i v_F sin θ)/(2ħv_F κ) = −sin θ/(2κ), which is the x component of ∇θ/2.

The diagonal part cannot be removed on a closed ring around k = 0 by a single-valued phase choice. With (16), the line integral of X_++ once around the ring, counterclockwise, is −π. If exp(iφ) is single-valued, φ changes by 2πM around the ring, with M an integer. By (3), the integral becomes −π − 2πM, which is not zero for any integer M.

8. Numerical illustration

Consider a packet in the model of section 7, centred on the positive k_x axis at κ₀ = 0.2 nm⁻¹. The model speed is assumed to be v_F = 10⁶ m/s. A uniform field of magnitude F = 10⁵ V/m points along +y.

At the packet centre θ = 0, so ∇θ points along +y. Equation (16) gives

X_+−,y = 1/(2κ₀) = 2.50 nm.

The interband entry of the field term in (12) is

eF X_+−,y = eF/(2κ₀) = 0.250 meV.

The separation of the two model bands at the same k is

E_+ − E_− = 2ħv_F κ₀ = 263 meV.

The ratio of the interband entry to the band separation is

η = eF/(4ħv_F κ₀²) = 9.50 × 10⁻⁴.

At the packet centre, the interband entry is thus less than one hundredth of the band separation in this model. Since η varies as 1/κ₀², halving κ₀ at fixed F and v_F multiplies the ratio by 4: the position element doubles while the band separation halves.